# The minimum distance for post-ionisation of a field-evaporated ion: verification in Python

```python
# Result under test: an ion of charge n+ in an outward field F can lose its
# next electron to a metal only at x >= x_c = (I - phi)/(e F), image terms
# neglected. I: next ionisation energy, phi: work function, x: distance from
# the electrical surface. Internal units are Hartree atomic units.
# Also tested: Pauli blocking below threshold, and the image, Stark,
# tip-curvature and tunnelling estimates that size what the formula omits.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from pyscf import gto, scf, cc
from pyscf.data.elements import MASSES

EV = const.physical_constants["Hartree energy in eV"][0]
NM = const.physical_constants["Bohr radius"][0] * 1e9
V_PER_NM = EV / NM


def threshold(ionisation, work_function, field):
    return (ionisation - work_function) / field


# ---- Grid model: where the atomic level crosses -MODEL_PHI ----
# The Fermi cut is imposed by hand, and the short metal box has no level at
# that energy. This tests the level shift and the Stark term, not the transfer
# of an electron into a vacant metal state.
STEP = 0.1
WELL = 1.18           # atomic well -WELL^2 sech^2(WELL z)
MODEL_PHI = 0.16
METAL_DEPTH = 0.5
METAL_LENGTH = 30.0


def atomic_well(z):
    return -WELL**2 / np.cosh(WELL * z)**2


def isolated_energy(field):
    z = np.arange(-12, 12 + STEP / 2, STEP)
    diagonal = 1 / STEP**2 + atomic_well(z) + field * z
    off = np.full(len(z) - 1, -0.5 / STEP**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


def orbital_occupation(distance, field):
    z = np.arange(-METAL_LENGTH, distance + 12, STEP)
    outside = np.where(z > 0, field * z, -METAL_DEPTH)
    diagonal = 1 / STEP**2 + outside + atomic_well(z - distance)
    off = np.full(len(z) - 1, -0.5 / STEP**2)
    _, filled = eigh_tridiagonal(diagonal, off, select="v",
                                 select_range=(-10.0, -MODEL_PHI))
    orbital = 1 / np.cosh(WELL * (z - distance))
    orbital /= np.linalg.norm(orbital)
    return np.sum((orbital @ filled)**2)


model_I = -isolated_energy(0.0)
small = 0.005
model_alpha = -2 * (isolated_energy(small) + model_I) / small**2
grid_results = []
for field in (0.03, 0.04, 0.06):
    simple = threshold(model_I, MODEL_PHI, field)
    low, high = 0.8 * simple, 1.2 * simple
    assert orbital_occupation(low, field) > 0.9
    assert orbital_occupation(high, field) < 0.1
    for _ in range(18):
        middle = (low + high) / 2
        if orbital_occupation(middle, field) > 0.5:
            low = middle
        else:
            high = middle
    found = (low + high) / 2
    # The final model ion has no electron, hence no polarisability.
    corrected = simple + model_alpha * field / 2
    assert abs(found / simple - 1) < 0.01
    assert abs(found - corrected) < 0.01
    grid_results.append((field, found, simple, corrected))

# ---- Pauli blocking: time evolution, energies in units of chain hopping ----
SITES, COUPLING, FERMI, TIME = 400, 0.15, 0.5, 150.0
chain = -np.eye(SITES, k=1) - np.eye(SITES, k=-1)
chain_energy, chain_states = np.linalg.eigh(chain)


def final_occupation(level, fermi):
    total = np.zeros((SITES + 1, SITES + 1))
    total[1:, 1:] = chain
    total[0, 0] = level
    total[0, 1] = total[1, 0] = -COUPLING
    energy, states = np.linalg.eigh(total)
    row = (states[0] * np.exp(-1j * energy * TIME)) @ states.T
    sea = chain_states[:, chain_energy < fermi]
    return abs(row[0])**2 + np.sum(abs(row[1:] @ sea)**2)


blocked = final_occupation(FERMI - 0.3, FERMI)
allowed = final_occupation(FERMI + 0.3, FERMI)
empty_band = final_occupation(FERMI - 0.3, -3.0)
assert blocked > 0.93 and allowed < 0.07 and empty_band < 0.07


# ---- Image energy from the charge induced on a plane conductor ----
def induced_energy(charge, x):
    # Radius = x*s; half of charge times potential of the surface charge.
    def ring(s):
        density = -charge / (2 * np.pi * x**2 * (1 + s * s)**1.5)
        return 2 * np.pi * x * s * x * density / (x * np.sqrt(1 + s * s))
    return 0.5 * charge * quad(ring, 0, np.inf)[0]


for n in (1, 2, 3):
    for x in (5.0, 12.0):
        change = induced_energy(n + 1, x) - induced_energy(n, x)
        assert abs(change + (2 * n + 1) / (4 * x)) < 1e-7

# ---- Aluminium ions: ionisation energy and polarisabilities ----


def aluminium(charge, basis):
    return gto.M(atom="Al 0 0 0", charge=charge, spin=(13 - charge) % 2,
                 basis=basis, verbose=0)


def mean_field(mol, field=0.0):
    solver = scf.RHF(mol) if mol.spin == 0 else scf.UHF(mol)
    core = solver.get_hcore() + field * mol.intor("int1e_r")[2]
    solver.get_hcore = lambda *args: core
    solver.conv_tol = 1e-11
    solver.kernel()
    assert solver.converged
    return solver


hf_energy, cc_energy = {}, {}
for charge in (1, 2):
    reference = mean_field(aluminium(charge, "unc-ccpvtz"))
    coupled = cc.CCSD(reference, frozen=1)
    coupled.kernel()
    assert coupled.converged
    hf_energy[charge] = reference.e_tot
    cc_energy[charge] = coupled.e_tot
I_hf = hf_energy[2] - hf_energy[1]
I2 = cc_energy[2] - cc_energy[1]
assert 0 < I2 - I_hf < 0.1

FIELD = 20.0 / V_PER_NM
PHI = 4.3 / EV
RADIUS = 50.0 / NM
TEMPERATURE = 50.0
alpha, stark_energy = {}, {}
for charge in (1, 2):
    mol = aluminium(charge, "augccpvtz")
    zero = mean_field(mol).e_tot
    weak = 0.004
    alpha[charge] = -2 * (mean_field(mol, weak).e_tot - zero) / weak**2
    stark_energy[charge] = mean_field(mol, FIELD).e_tot - zero
stark = (alpha[1] - alpha[2]) * FIELD**2 / 2
stark_direct = stark_energy[2] - stark_energy[1]
assert abs(stark / stark_direct - 1) < 0.10

# ---- Threshold and neglected effects for aluminium ----
gap = I2 - PHI
x_c = threshold(I2, PHI, FIELD)
root = np.sqrt(gap**2 - 3 * FIELD)
x_image = (gap + root) / (2 * FIELD)
x_inner = (gap - root) / (2 * FIELD)


def total_change(x):
    return gap - FIELD * x + induced_energy(2, x) - induced_energy(1, x)


x_numeric = brentq(total_change, np.sqrt(0.75 / FIELD), 2 * x_c)
assert abs(x_numeric - x_image) < 1e-5
x_stark = x_c + stark / FIELD
gap_s = gap + stark
x_both = (gap_s + np.sqrt(gap_s**2 - 3 * FIELD)) / (2 * FIELD)

x_curved = gap * RADIUS / (FIELD * RADIUS - gap)


def curved_drop(x):
    return quad(lambda z: FIELD * (RADIUS / (RADIUS + z))**2, 0, x)[0]


x_curved_numeric = brentq(lambda x: curved_drop(x) - gap, 0.1, 3 * x_c)
assert abs(x_curved - x_curved_numeric) < 1e-6
thermal_eV = const.k * TEMPERATURE / const.e
thermal_nm = thermal_eV / (FIELD * V_PER_NM)

# ---- Tunnelling estimates on the axis ----
bare_exponent = 2 * quad(lambda z: np.sqrt(2 * (FIELD * z + PHI)), 0, x_c)[0]
bare_formula = 4 * np.sqrt(2) / (3 * FIELD) * (I2**1.5 - PHI**1.5)
assert abs(bare_exponent / bare_formula - 1) < 1e-8


def coulomb_barrier(x, points=40000):
    dz = x / points
    z = (np.arange(points) + 0.5) * dz
    potential = FIELD * z - 2 / (x - z) + 2 / (x + z) - 1 / (4 * z)
    level = -I2 + FIELD * x + 3 / (4 * x)
    height = np.maximum(potential - level, 0)
    return 2 * np.sum(np.sqrt(2 * height)) * dz, height.max()


full_exponent, barrier_height = coulomb_barrier(x_image)
check_exponent, _ = coulomb_barrier(x_image, 80000)
assert abs(full_exponent - check_exponent) < 1e-3
assert 0 < full_exponent < bare_exponent

mass = MASSES[13] * const.atomic_mass
speed = np.sqrt(2 * gap * EV * const.e / mass)
crossing_fs = 0.1e-9 / speed * 1e15
period_fs = const.h / (I2 * EV * const.e) * 1e15

print("GRID MODEL (atomic units)")
print(f"ionisation energy {model_I:.4f} hartree")
print(f"work function {MODEL_PHI:.2f} hartree")
print(f"polarisability {model_alpha:.3f} a.u.")
for field, found, simple, corrected in grid_results:
    print(f"field {field:.2f} a.u.: crossing distance {found:.3f}, "
          f"simple {simple:.3f}, with Stark {corrected:.3f} bohr")
print("PAULI TEST (energies in units of hopping)")
print(f"Fermi level {FERMI}, level offset 0.3, coupling {COUPLING}")
print(f"final occupation, level below Fermi level: {blocked:.3f}")
print(f"final occupation, level above Fermi level: {allowed:.3f}")
print(f"final occupation, same low level, empty band: {empty_band:.3f}")
print("ALUMINIUM, Al+ to Al2+")
print(f"I2, Hartree-Fock: {I_hf * EV:.2f} eV")
print(f"I2, CCSD without triples: {I2 * EV:.2f} eV")
print(f"rough work function: {PHI * EV:.1f} eV")
print(f"rough field: {FIELD * V_PER_NM:.1f} V/nm")
print(f"I2 minus work function: {gap * EV:.2f} eV")
print(f"simple threshold x_c: {x_c * NM:.3f} nm = {x_c:.2f} bohr")
for value in (15, 25, 30):
    distance = threshold(I2, PHI, value / V_PER_NM) * NM
    print(f"x_c at {value} V/nm: {distance:.3f} nm")
print("NEGLECTED EFFECTS at 20 V/nm")
print(f"image term at x_c: {3 / (4 * x_c) * EV:.2f} eV")
print(f"outer threshold with image: {x_image * NM:.3f} nm")
print(f"relative change by image: {100 * (x_image / x_c - 1):.1f} %")
print(f"inner image root: {x_inner * NM:.3f} nm")
print(f"HF polarisability Al+: {alpha[1]:.2f} a.u.")
print(f"HF polarisability Al2+: {alpha[2]:.2f} a.u.")
print(f"Stark term, quadratic: {stark * EV:.3f} eV")
print(f"Stark term, direct finite field: {stark_direct * EV:.3f} eV")
print(f"threshold with Stark only: {x_stark * NM:.3f} nm")
print(f"threshold with image and Stark: {x_both * NM:.3f} nm")
print(f"rough tip radius: {RADIUS * NM:.0f} nm")
print(f"threshold with tip curvature only: {x_curved * NM:.3f} nm")
print(f"temperature {TEMPERATURE:.0f} K: kT {thermal_eV * 1000:.2f} meV, "
      f"distance {thermal_nm:.5f} nm")
print("TUNNELLING, on-axis estimates")
print(f"bare linear barrier at x_c: exponent {bare_exponent:.2f}, "
      f"transmission {np.exp(-bare_exponent):.1e}")
print(f"Coulomb and image at image threshold: exponent "
      f"{full_exponent:.2f}, transmission {np.exp(-full_exponent):.1e}")
print(f"barrier height with Coulomb and image: {barrier_height * EV:.2f} eV")
print(f"Al+ speed at x_c, from rest at surface: {speed / 1000:.2f} km/s")
print(f"time to cross 0.1 nm at that speed: {crossing_fs:.1f} fs")
print(f"electron period scale h/I2: {period_fs:.3f} fs")
print("success")
```

Output:

```
GRID MODEL (atomic units)
ionisation energy 0.6966 hartree
work function 0.16 hartree
polarisability 1.466 a.u.
field 0.03 a.u.: crossing distance 17.908, simple 17.886, with Stark 17.908 bohr
field 0.04 a.u.: crossing distance 13.444, simple 13.414, with Stark 13.444 bohr
field 0.06 a.u.: crossing distance 8.988, simple 8.943, with Stark 8.987 bohr
PAULI TEST (energies in units of hopping)
Fermi level 0.5, level offset 0.3, coupling 0.15
final occupation, level below Fermi level: 0.982
final occupation, level above Fermi level: 0.022
final occupation, same low level, empty band: 0.001
ALUMINIUM, Al+ to Al2+
I2, Hartree-Fock: 17.52 eV
I2, CCSD without triples: 18.63 eV
rough work function: 4.3 eV
rough field: 20.0 V/nm
I2 minus work function: 14.33 eV
simple threshold x_c: 0.716 nm = 13.54 bohr
x_c at 15 V/nm: 0.955 nm
x_c at 25 V/nm: 0.573 nm
x_c at 30 V/nm: 0.478 nm
NEGLECTED EFFECTS at 20 V/nm
image term at x_c: 1.51 eV
outer threshold with image: 0.631 nm
relative change by image: -12.0 %
inner image root: 0.086 nm
HF polarisability Al+: 26.21 a.u.
HF polarisability Al2+: 15.31 a.u.
Stark term, quadratic: 0.224 eV
Stark term, direct finite field: 0.238 eV
threshold with Stark only: 0.728 nm
threshold with image and Stark: 0.644 nm
rough tip radius: 50 nm
threshold with tip curvature only: 0.727 nm
temperature 50 K: kT 4.31 meV, distance 0.00022 nm
TUNNELLING, on-axis estimates
bare linear barrier at x_c: exponent 24.41, transmission 2.5e-11
Coulomb and image at image threshold: exponent 5.78, transmission 3.1e-03
barrier height with Coulomb and image: 3.58 eV
Al+ speed at x_c, from rest at surface: 10.12 km/s
time to cross 0.1 nm at that speed: 9.9 fs
electron period scale h/I2: 0.222 fs
success
```
